# Solution key: thermal frequency shift of a MOS qubit after a heating pulse

## Question

A model MOS qubit is operated between 0.2 K and 1 K. One two-level system (TLS) in the gate oxide has a ground state $g$ and an excited state $e$, separated by the energy $E$. The qubit frequency is $f_g$ when the TLS is in $g$ and $f_g+D$ when it is in $e$, with $D>0$. Frequencies are in cycles per second, and a mean is taken over repeated runs.

The assumed parameters are $E=$ 0.1 meV, $D=$ 40 kHz and a spontaneous relaxation rate $\Gamma_0=$ 20 ms⁻¹. $E$, $D$, $\Gamma_0$ and $f_g$ do not depend on temperature, and $E$ and the TLS rates do not depend on the qubit state. The TLS exchanges single phonons with a bath at temperature $T$, at the rates

$$\gamma_\uparrow=\Gamma_0N,\qquad \gamma_\downarrow=\Gamma_0(N+1),\qquad N(T)=\frac{1}{e^{E/k_BT}-1}.$$

The TLS is first in equilibrium at $T_1=$ 0.2 K. A heating pulse holds the bath at $T_2=$ 1 K for $t_p=$ 20 µs, after which the bath returns to $T_1$. Both temperature steps of the bath are taken as abrupt.

1. Find the equilibrium shift $f(T)-f(0)$ and the temperature at which its slope is largest.
2. Find the mean shift $\delta f$, relative to $f(T_1)$, at a delay $t_d=$ 30 µs after the pulse.
3. A qubit superposition is prepared at that delay and evolves freely for $t_w=$ 50 µs. Find its mean phase $\varphi=2\pi\int\delta f\,dt$ in the frame rotating at $f(T_1)$. The preparation is assumed to be instantaneous and to cause no heating.

## Wrong attempt (parts 2 and 3)

**This attempt is wrong and its answers must not be used.**

**W1.** In equilibrium the excited-state population is
$$p_{eq}(T)=\frac{1}{e^{E/k_BT}+1}.$$

**W2.** The bath temperature is known at each instant, so $p(t)=p_{eq}(T(t))$.

**W3.** During the pulse the shift is therefore $D[p_{eq}(T_2)-p_{eq}(T_1)]=$ 9.42 kHz. After the pulse the bath is at $T_1$ again, so $\delta f(t_d)=0$ and $\varphi=0$.

## The symptom

W3 makes the population fall from $p_{eq}(T_2)$ to $p_{eq}(T_1)$ in zero time. The stated rates forbid this. After the pulse,

$$-\frac{dp}{dt}=\gamma_\downarrow p-\gamma_\uparrow(1-p)\le\gamma_\downarrow(T_1),$$

because $0\le p\le1$. The fall claimed in W3 thus needs at least

$$\frac{p_{eq}(T_2)-p_{eq}(T_1)}{\gamma_\downarrow(T_1)},$$

which is 11.7 µs.

A limit shows the same fault. For $\Gamma_0\to0$ the TLS cannot change state, so a pulse of fixed length must leave the mean frequency unshifted. The shift in W3 does not contain $\Gamma_0$ and stays finite.

## The faulty line

The faulty line is **W2**. W1 gives the population towards which the TLS relaxes at a fixed bath temperature. W2 uses it as the population at each instant, which replaces a differential equation by its stationary solution.

## Mended derivation

### Part 1: equilibrium

The mean frequency is $f(T)=f_g+D\,p_{eq}(T)$, and $p_{eq}\to0$ as $T\to0$. Hence

$$f(T)-f(0)=\frac{D}{e^{E/k_BT}+1}=\frac D2\left[1-\tanh\frac{E}{2k_BT}\right].$$

With $x=E/k_BT$, the slope is

$$\frac{df}{dT}=\frac{Dk_B}{E}\,\frac{x^2}{4\cosh^2(x/2)}.$$

The logarithmic derivative of the right-hand side with respect to $x$ is $2/x-\tanh(x/2)$. It vanishes when

$$x\tanh\frac x2=2.$$

The left side rises monotonically from zero without bound, so there is one positive root, $x_*=$ 2.399. The derivative is positive below the root and negative above it, so the root is the maximum. It lies at $k_BT_*/E=$ 0.417.

For the model TLS, $T_*=$ 0.484 K, which is inside the operating range. The slope there is 15.1 kHz/K.

### Part 2: the transient

The population obeys

$$\frac{dp}{dt}=\gamma_\uparrow(1-p)-\gamma_\downarrow p=-\Gamma(T)\,[p-p_{eq}(T)],$$

where

$$\Gamma(T)=\gamma_\uparrow+\gamma_\downarrow=\Gamma_0\coth\frac{E}{2k_BT},\qquad \frac{\gamma_\uparrow}{\Gamma}=\frac{N}{2N+1}=p_{eq}.$$

Write $p_i=p_{eq}(T_i)$ and $\Gamma_i=\Gamma(T_i)$. The values are $p_1=$ 0.00301, $p_2=$ 0.239, $\Gamma_1=$ 20.1 ms⁻¹ and $\Gamma_2=$ 38.3 ms⁻¹.

During the pulse, with $t=0$ at its start and $p(0)=p_1$,

$$p(t)=p_2-(p_2-p_1)e^{-\Gamma_2t}.$$

At the end of the pulse the excess population is therefore

$$p(t_p)-p_1=(p_2-p_1)\left(1-e^{-\Gamma_2t_p}\right).$$

The population is continuous when the bath steps back to $T_1$. From then on the excess decays at the rate $\Gamma_1$. At a time $s$ after the pulse,

$$\boxed{\delta f(s)=D(p_2-p_1)\left(1-e^{-\Gamma_2t_p}\right)e^{-\Gamma_1s}}$$

This gives $\delta f(0)=$ 5.04 kHz and $\delta f(t_d)=$ **2.76 kHz**.

The result passes the limit that W3 failed: for $\Gamma_0\to0$ the bracket vanishes. For $\Gamma_0\to\infty$ at fixed $t_p$ and $s>0$, the shift at the end of the pulse tends to $D(p_2-p_1)$ and the later shift tends to zero. The attempt is thus the limit of infinitely fast relaxation.

### Part 3: the phase

Integrating the boxed result from $s=t_d$ to $s=t_d+t_w$ gives

$$\varphi=2\pi\,\delta f(t_d)\,\frac{1-e^{-\Gamma_1t_w}}{\Gamma_1},$$

so $\varphi=$ **0.546 rad**.

## Size of the error

| Quantity | Wrong attempt | Correct | Attempt minus correct |
|---|---:|---:|---:|
| Shift just before the pulse ends (kHz) | 9.42 | 5.04 | 4.38 |
| Shift at delay $t_d$ (kHz) | 0 | 2.76 | −2.76 |
| Mean phase over $t_w$ (rad) | 0 | 0.546 | −0.546 |

The attempt overestimates the shift at the end of the pulse and misses the whole shift that follows it.

The boxed result also gives the waiting time after which the residual shift has fallen to a chosen tolerance $\epsilon<\delta f(0)$:

$$s_\epsilon=\frac{1}{\Gamma_1}\ln\frac{\delta f(0)}{\epsilon}.$$

For $\epsilon=$ 0.1 kHz the wait is 195 µs. These numbers belong to the model with its assumed $E$, $D$ and $\Gamma_0$.